# Adsorbates and the Sheet Resistance of a Thick Metal Film: verification in Python

```python
"""
Result under test: on a thick metal film a fixed adsorbate coverage removes a
fixed sheet conductance, that of a layer of thickness
    extra_dead = (3/16) * mfp * (drop of specularity),
so the added sheet resistance goes as 1/d^2 and the added resistivity as 1/d.

Symbols: d film thickness (nm), mfp bulk mean free path (nm), rho0 bulk
resistivity, mu cosine between velocity and film normal, g drift of the
electrons in units of its bulk value, specularity = fraction of drift kept
on reflection. Conductance is expressed as an equivalent bulk thickness (nm).
The reference side solves  mfp*mu*dg/dz + g = 1  on a mesh, with both faces.
"""
import numpy as np
from scipy.constants import hbar, e, pi

# Rough typical values for a cobalt film near room temperature
rho0_uohmcm = 6.0
rho0 = 10.0 * rho0_uohmcm          # ohm nm
mfp = 10.0                         # nm
p_clean, p_bottom = 0.6, 0.0
coverage, area = 2.0, 0.1          # per nm^2, nm^2
hit = coverage * area
p_ads = p_clean * (1.0 - hit)
drop = p_clean - p_ads


def conducting_thickness(d, path, p_top, p_bot, nz=1200, nmu=32):
    """Sheet conductance / bulk conductivity from the kinetic equation.
    p_top may be a number or a function of mu."""
    x, w = np.polynomial.legendre.leggauss(nmu)
    mu, w = 0.5 * (x + 1.0), 0.5 * w
    top = p_top(mu) if callable(p_top) else p_top
    # mesh refined at both faces, where the drift varies fastest
    z = 0.5 * d * (1.0 - np.cos(pi * np.arange(nz + 1) / nz))
    # march two trial streams that leave a face with drift 0 and drift 1
    g = np.array([np.zeros(nmu), np.ones(nmu)])
    total = np.zeros_like(g)
    for h in np.diff(z):
        r = h / (2.0 * path * mu)
        new = ((1.0 - r) * g + 2.0 * r) / (1.0 + r)
        total += 0.5 * h * (g + new)
        g = new
    end0, keep = g[0], g[1] - g[0]
    # drift of the streams leaving the top and the bottom face
    leave_top = top * end0 * (1 + keep * p_bot) / (1 - top * p_bot * keep**2)
    leave_bot = p_bot * (end0 + keep * leave_top)
    depth = 2 * total[0] + (total[1] - total[0]) * (leave_top + leave_bot)
    return 0.75 * np.sum(w * (1.0 - mu**2) * depth)


def film(d, path=mfp, rho=rho0, top_ads=p_ads, **mesh):
    """Clean and covered sheet resistance (ohm), lost thickness (nm)."""
    clean = conducting_thickness(d, path, p_clean, p_bottom, **mesh)
    covered = conducting_thickness(d, path, top_ads, p_bottom, **mesh)
    return rho / clean, rho / covered, clean - covered


# Closed formula for thick films
dead_clean = 3 / 16 * mfp * (2 - p_clean - p_bottom)
extra_dead = 3 / 16 * mfp * drop
dead_ads = dead_clean + extra_dead


def formula_rise(d):
    return rho0 / (d - dead_ads) - rho0 / (d - dead_clean)


print("Rough cobalt inputs")
print(f"bulk resistivity {rho0_uohmcm:.1f} uohm cm, mean free path {mfp:.0f} nm")
print(f"coverage {coverage:.1f} per nm^2, diffuse area {area:.2f} nm^2")
print(f"hit probability {hit:.2f}, bottom specularity {p_bottom:.1f}")
print(f"top specularity clean {p_clean:.2f}, covered {p_ads:.2f}")
print(f"formula: dead thickness clean {dead_clean:.3f} nm")
print(f"formula: dead thickness covered {dead_ads:.3f} nm")
print(f"formula: extra dead thickness {extra_dead:.4f} nm")
print(f"formula: lost sheet conductance {1e3 * extra_dead / rho0:.3f} mS")

thicknesses = [10, 20, 50, 100, 200, 400, 800, 1600]
data = {d: film(d) for d in thicknesses}
rise = {d: data[d][1] - data[d][0] for d in thicknesses}
print("Kinetic solution: d (nm), clean R (ohm), added resistivity (uohm cm),")
print("  added R (mohm), lost thickness (nm), added R by formula (mohm)")
for d in thicknesses:
    print(f"{d:5d} {data[d][0]:9.5f} {rise[d] * d / 10:9.6f} "
          f"{1e3 * rise[d]:10.6f} {data[d][2]:8.5f} "
          f"{1e3 * formula_rise(d):10.6f}")
for d in thicknesses:
    if d >= 100:
        assert abs(data[d][2] / extra_dead - 1) < 1e-4
        assert abs(rise[d] / formula_rise(d) - 1) < 1e-4
        assert abs(data[d][0] * (d - dead_clean) / rho0 - 1) < 1e-5
assert abs(data[50][2] / extra_dead - 1) < 0.01
# the thick-film formula must fail when the faces are one free path apart
assert abs(rise[10] / formula_rise(10) - 1) > 0.05

print("Local exponents between d and 2d: added R, added resistivity, fraction")
deviation = []
for d in (100, 200, 400, 800):
    s_R = np.log2(rise[2 * d] / rise[d])
    s_rho = np.log2(2 * d * rise[2 * d] / (d * rise[d]))
    s_frac = np.log2(rise[2 * d] / data[2 * d][0] / (rise[d] / data[d][0]))
    deviation.append(max(abs(s_R + 2), abs(s_rho + 1), abs(s_frac + 1)))
    print(f"{d:5d} nm: {s_R:.4f} {s_rho:.4f} {s_frac:.4f}")
assert deviation[-1] < 0.01 and np.all(np.diff(deviation) < 0)
simple = rho0 * extra_dead / 100**2
print(f"leading 1/d^2 law at 100 nm {1e3 * simple:.4f} mohm, "
      f"kinetic/leading {rise[100] / simple:.4f}")
print(f"fractional rise at 100 nm {100 * rise[100] / data[100][0]:.4f} %")

print("Fixed sheet current 1 A/cm: field, lost current, extra field")
for d in (100, 200):
    field = data[d][0]                                # V/cm
    lost_current = field * data[d][2] / rho0          # A/cm
    print(f"{d:5d} nm: {field:.5f} V/cm, {1e3 * lost_current:.4f} mA/cm, "
          f"{1e3 * rise[d]:.5f} mV/cm")

shift = 0.0
for d in (10, 20, 50, 100):
    coarse = film(d, nz=600, nmu=16)
    shift = max(shift, abs((coarse[1] - coarse[0]) / rise[d] - 1))
print(f"largest shift of added R on halving both meshes {100 * shift:.1e} %")
assert shift < 1e-3

# ---- Effects left out of the model, for the 100 nm film ----
print("Neglected effects at 100 nm (change of added R)")


def two_spin(d):
    """Spin channels with conductivities 3:1 and free paths 3:1."""
    clean = covered = 0.0
    for share, path in ((0.75, 1.5 * mfp), (0.25, 0.5 * mfp)):
        clean += share * conducting_thickness(d, path, p_clean, p_bottom)
        covered += share * conducting_thickness(d, path, p_ads, p_bottom)
    return rho0 / covered - rho0 / clean, clean - covered


def steep_hits(mu):
    """Same flux-averaged drop, but strongest at normal incidence."""
    return p_clean - 1.5 * mu * drop


def percent(new):
    return 100 * (new / rise[100] - 1)


spin_rise, spin_loss = two_spin(100)
print(f"two spin channels, rough ratio 3: {percent(spin_rise):+.1f} %")
assert abs(spin_loss / extra_dead - 1.25) < 0.002
assert abs(np.log2(two_spin(1600)[0] / two_spin(800)[0]) + 2) < 0.01

slow = film(100, path=0.8 * mfp)
print(f"normal Fermi velocity 20 % lower: {percent(slow[1] - slow[0]):+.1f} %")

angle = film(100, top_ads=steep_hits)
print(f"angle-dependent scattering: {percent(angle[1] - angle[0]):+.1f} %")
assert abs(angle[2] / extra_dead - 0.8) < 1e-3
a1, a2 = film(800, top_ads=steep_hits), film(1600, top_ads=steep_hits)
assert abs(np.log2((a2[1] - a2[0]) / (a1[1] - a1[0])) + 2) < 0.01

# warming: rho0 rises by a rough 0.5 % per K, rho0*mfp stays fixed
factor = 1 + 0.005 * 100
hot = film(100, path=mfp / factor, rho=rho0 * factor)
print(f"300 to 400 K: bulk resistivity {100 * (factor - 1):+.0f} %, "
      f"added R {percent(hot[1] - hot[0]):+.1f} %")
assert abs(percent(hot[1] - hot[0])) < 5

# free-electron Fermi wave number that belongs to rho0*mfp
rho_mfp = rho0 * 1e-9 * mfp * 1e-9                     # ohm m^2
k_fermi = np.sqrt(3 * pi**2 * hbar / (e**2 * rho_mfp))
density = k_fermi**3 / (3 * pi**2) * 1e-27            # per nm^3
transfer = 0.1 * coverage / density                   # nm
print(f"free-electron density for this rho0*mfp {density:.1f} per nm^3")
print(f"0.1 electron taken per adsorbate: {transfer:.5f} nm of metal, "
      f"{100 * transfer / extra_dead:.2f} % of the scattering effect")
print(f"Fermi wavelength {2e9 * pi / k_fermi:.3f} nm, "
      f"subbands {k_fermi * 100e-9 / pi:.0f}")
print(f"largest subband spacing / lifetime width {pi * mfp / 100:.2f}")
assert transfer < 0.05 * extra_dead

layer = 0.2                                           # nm, rough
oxidized = rho0 / (100 - dead_clean - layer) - rho0 / (100 - dead_clean)
print(f"loss of one atomic layer (rough {layer:.1f} nm) adds "
      f"{1e3 * oxidized:.3f} mohm")

print("all assertions hold")
```

Output:

```
Rough cobalt inputs
bulk resistivity 6.0 uohm cm, mean free path 10 nm
coverage 2.0 per nm^2, diffuse area 0.10 nm^2
hit probability 0.20, bottom specularity 0.0
top specularity clean 0.60, covered 0.48
formula: dead thickness clean 2.625 nm
formula: dead thickness covered 2.850 nm
formula: extra dead thickness 0.2250 nm
formula: lost sheet conductance 3.750 mS
Kinetic solution: d (nm), clean R (ohm), added resistivity (uohm cm),
  added R (mohm), lost thickness (nm), added R by formula (mohm)
   10   7.84306  0.170003 170.003040  0.16230 256.015171
   20   3.44222  0.083827  41.913274  0.20969  45.304864
   50   1.26646  0.030175   6.035089  0.22469   6.043699
  100   0.61617  0.014271   1.427059  0.22500   1.427064
  200   0.30399  0.006939   0.346932  0.22500   0.346932
  400   0.15099  0.003422   0.085542  0.22500   0.085542
  800   0.07525  0.001699   0.021239  0.22500   0.021239
 1600   0.03756  0.000847   0.005292  0.22500   0.005292
Local exponents between d and 2d: added R, added resistivity, fraction
  100 nm: -2.0403 -1.0403 -1.0210
  200 nm: -2.0200 -1.0200 -1.0104
  400 nm: -2.0099 -1.0099 -1.0052
  800 nm: -2.0049 -1.0049 -1.0026
leading 1/d^2 law at 100 nm 1.3500 mohm, kinetic/leading 1.0571
fractional rise at 100 nm 0.2316 %
Fixed sheet current 1 A/cm: field, lost current, extra field
  100 nm: 0.61617 V/cm, 2.3106 mA/cm, 1.42706 mV/cm
  200 nm: 0.30399 V/cm, 1.1400 mA/cm, 0.34693 mV/cm
largest shift of added R on halving both meshes 7.1e-05 %
Neglected effects at 100 nm (change of added R)
two spin channels, rough ratio 3: +26.8 %
normal Fermi velocity 20 % lower: -20.9 %
angle-dependent scattering: -20.0 %
300 to 400 K: bulk resistivity +50 %, added R -1.8 %
free-electron density for this rho0*mfp 97.5 per nm^3
0.1 electron taken per adsorbate: 0.00205 nm of metal, 0.91 % of the scattering effect
Fermi wavelength 0.441 nm, subbands 453
largest subband spacing / lifetime width 0.31
loss of one atomic layer (rough 0.2 nm) adds 1.268 mohm
all assertions hold
```
